# Mean excess energy of hot electrons in a strong field: a program that tests the result

```python
"""Mean excess energy of hot electrons in a uniform steady field.

Result under test:  E - E0 = e F v tau
  E    mean kinetic energy per electron, E0 its value at lattice temperature
  F    electric field magnitude, v drift speed along the electric force
  tau  energy relaxation time = (E - E0) / (net energy loss rate to lattice)
The simulation follows single electrons and never uses this balance.
Working units: eV, nm, ps. Material values are rough values for silicon. The simulation has a parabolic
band and a constant momentum relaxation time, so its build-up in time and
distance is that of the model. In silicon, cold electrons heat up faster.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(12345)

# Inputs in SI units, then in working units
field_si, speed_si, tau_si = 1.0e7, 1.0e5, 0.3e-12
force = field_si * 1e-9              # eV/nm
speed = speed_si * 1e-3              # nm/ps
tau = tau_si * 1e12                  # ps
lattice_temp = 300.0                 # K
k_ev = const.k / const.e             # eV/K
kt = k_ev * lattice_temp
thermal_energy = 1.5 * kt
mass_ratio = 0.26
mass = mass_ratio * const.m_e / const.e * 1e6    # eV ps^2/nm^2
tau_m = mass * speed / force         # momentum relaxation time for this speed

power_si = const.e * field_si * speed_si         # W per electron
excess = power_si * tau_si / const.e             # eV
assert abs(excess - 0.3) < 1e-12


def simulate(pull, energy_dependent, steps, count=30000):
    """Ensemble of electrons released at x = 0 in lattice equilibrium.

    Every collision randomizes direction. A fraction also exchanges energy
    with the lattice. Both collision models preserve lattice equilibrium.
    """
    step = 0.2 * tau
    energy = rng.gamma(1.5, kt, count)
    cosine = rng.uniform(-1, 1, count)
    uz = np.sqrt(2 * energy / mass) * cosine
    transverse = energy * (1 - cosine**2)
    x = np.zeros(count)
    base = tau_m / tau
    reference = thermal_energy + 0.3
    shape = 2.5 if energy_dependent else 1.5
    energies, errors, positions, losses = [], [], [], []
    near = {30: [0.0, 0], 100: [0.0, 0]}
    for _ in range(steps):
        left = np.full(count, step)
        index = np.arange(count)
        lost = 0.0
        while index.size:
            flight = rng.exponential(tau_m, index.size)
            collides = flight < left[index]
            dt = np.minimum(flight, left[index])
            x[index] += uz[index] * dt + 0.5 * pull / mass * dt**2
            uz[index] += pull / mass * dt
            left[index] -= dt
            index = index[collides]
            en = transverse[index] + 0.5 * mass * uz[index]**2
            chance = base * en / reference if energy_dependent else base
            exchange = rng.random(index.size) < chance
            new = rng.gamma(shape, kt, int(exchange.sum()))
            lost += en[exchange].sum() - new.sum()
            en[exchange] = new
            cosine = rng.uniform(-1, 1, index.size)
            uz[index] = np.sqrt(2 * en / mass) * cosine
            transverse[index] = en * (1 - cosine**2)
        energy = transverse + 0.5 * mass * uz**2
        energies.append(energy.mean())
        errors.append(energy.std() / np.sqrt(count))
        positions.append(x.mean())
        losses.append(lost / count / step)
        for place, tally in near.items():
            here = np.abs(x - place) < 5
            tally[0] += energy[here].sum()
            tally[1] += int(here.sum())
    profile = {p: t[0] / t[1] - thermal_energy if t[1] else np.nan
               for p, t in near.items()}
    return (np.array(energies) - thermal_energy, np.array(errors),
            np.array(positions), np.array(losses), profile, step)


# Constant relaxation time: steady state and transient
w, err, pos, loss, profile, step = simulate(force, False, 100)
start = 40
mc_excess = w[start:].mean()
mc_speed = (pos[-1] - pos[start - 1]) / (step * (len(pos) - start))
mc_loss = loss[start:].mean()
assert abs(mc_speed / speed - 1) < 0.015          # sampling noise
assert abs(mc_excess / excess - 1) < 0.015        # sampling noise
assert abs(mc_loss / (force * mc_speed) - 1) < 0.02
time = 5 * step                                   # equals tau
transient = excess * (1 - (tau * np.exp(-time / tau)
                          - tau_m * np.exp(-time / tau_m)) / (tau - tau_m))
assert abs(w[4] - transient) < 5 * err[4]
assert profile[30] < profile[100] and profile[30] < 0.9 * excess

# No field: neither collision model may heat the electrons
for dependent in (False, True):
    cold = simulate(0.0, dependent, 15)[0]
    assert abs(cold[5:].mean()) < 0.001

# Relaxation rate proportional to energy: tau must be the averaged ratio
w2, _, pos2, loss2, _, _ = simulate(force, True, 100)
excess2 = w2[start:].mean()
speed2 = (pos2[-1] - pos2[start - 1]) / (step * (len(pos2) - start))
tau_average = excess2 / loss2[start:].mean()
assert abs(force * speed2 * tau_average / excess2 - 1) < 0.02
tau_at_mean = tau * (thermal_energy + 0.3) / (thermal_energy + excess2)
naive2 = force * speed2 * tau_at_mean
assert naive2 > 1.2 * excess2

# Energy gain = force times group velocity in a nonparabolic, anisotropic band
alpha = 0.5                                       # 1/eV, rough
masses = np.array([0.19, 0.19, 0.92]) * mass / mass_ratio


def band(p):
    gamma = (p**2 / (2 * masses)).sum(axis=1)
    return (np.sqrt(1 + 4 * alpha * gamma) - 1) / (2 * alpha)


p = rng.normal(size=(2000, 3)) * np.sqrt(masses * 0.2)
p[:, 2] += 0.3 * np.sqrt(masses[2] * 0.2)
shift = np.array([0, 0, 1e-4 * np.sqrt(masses[2] * 0.2)])
gain = (band(p + shift) - band(p - shift)).mean() / (2 * shift[2])
group = (p[:, 2] / masses[2] / (1 + 2 * alpha * band(p))).mean()
assert abs(gain / group - 1) < 1e-5


# Temperature of a Maxwell distribution with the same mean excess energy, for
# parabolic and nonparabolic bands. The actual distribution need not be Maxwellian.
def mean_energy(thermal, nonpar):
    def weight(y):
        e = thermal * y
        return np.sqrt(y * (1 + nonpar * e)) * (1 + 2 * nonpar * e) * np.exp(-y)
    top = quad(lambda y: y * weight(y), 0, 60, limit=200)[0]
    return thermal * top / quad(weight, 0, 60, limit=200)[0]


def hot_temperature(nonpar):
    base = mean_energy(kt, nonpar)
    root = brentq(lambda q: mean_energy(q, nonpar) - base - excess, kt, 0.5)
    return root / k_ev


te_parabolic = lattice_temp + 2 * excess / (3 * k_ev)
assert abs(hot_temperature(0.0) / te_parabolic - 1) < 1e-5
te_nonparabolic = hot_temperature(alpha)
drift_energy = 0.5 * mass * speed**2

# Degeneracy: shift of the equilibrium reference energy
density = 1e24                                    # m^-3
dos_mass = 1.08 * const.m_e
nc = 2 * (dos_mass * const.k * lattice_temp
          / (2 * np.pi * const.hbar**2))**1.5


def fermi(power, eta):
    return quad(lambda y: y**power / (1 + np.exp(y - eta)), 0, 60, limit=200)[0]


eta = brentq(lambda h: nc * 2 / np.sqrt(np.pi) * fermi(0.5, h) - density, -15, 5)
degenerate_shift = kt * fermi(1.5, eta) / fermi(0.5, eta) - thermal_energy
assert 0 < degenerate_shift < 0.01 * excess

# Impact ionization: exponential law extrapolated below its fitted field range,
# so only the smallness of the result is meaningful. One gap energy per event.
gap = 1.1                                         # eV
field_cm = field_si / 100                         # V/cm
ionization = 7e5 * np.exp(-1.2e6 / field_cm)      # 1/cm
ionization_share = ionization * gap / field_cm
assert ionization_share < 0.01


# Saturation speed against lattice temperature: rough law, only a ratio is used.
# Other fits for silicon give a larger drop, to a ratio near 0.79.
def saturation(temp):
    return 1 / (1 + 0.8 * np.exp(temp / 600))


speed_ratio = saturation(400.0) / saturation(300.0)

print(f"Field: {field_si/1e6:.1f} MV/m = {field_si/1e8:.2f} MV/cm")
print(f"Drift speed: {speed_si/1e3:.1f} km/s")
print(f"Energy relaxation time: {tau:.2f} ps")
print(f"Power per electron: {power_si/const.e:.3e} eV/s")
print(f"Power per electron: {power_si*1e6:.4f} uW")
hartree = const.physical_constants['Hartree energy in eV'][0]
print(f"Mean excess energy: {excess:.4f} eV = {excess/hartree:.5f} hartree")
print(f"Lattice temperature: {lattice_temp:.0f} K")
print(f"Equilibrium energy E0: {thermal_energy:.4f} eV")
print(f"Total mean kinetic energy: {thermal_energy+excess:.4f} eV")
print(f"Conductivity mass: {mass_ratio:.2f} electron masses")
print(f"Momentum relaxation time, parabolic: {tau_m*1e3:.2f} fs")
print(f"Drift kinetic energy, parabolic: {drift_energy*1e3:.2f} meV")
print(f"Electron temperature, parabolic: {te_parabolic:.0f} K")
print(f"Nonparabolicity: {alpha:.2f} 1/eV")
print(f"Electron temperature, nonparabolic: {te_nonparabolic:.0f} K")
print(f"Electron density: {density/1e6:.1e} cm^-3")
print(f"Heat density: {density*power_si/1e6:.3e} W/cm^3")
print(f"Simulated drift speed: {mc_speed:.2f} km/s")
print(f"Simulated mean excess energy: {mc_excess:.4f} eV")
print(f"Simulated loss rate: {mc_loss:.4f} eV/ps")
print(f"Excess after one tau, formula: {transient:.4f} eV")
print(f"Excess after one tau, simulated: {w[4]:.4f} eV")
print(f"Sampling error of that value: {err[4]:.4f} eV")
print(f"Energy-dependent rate, simulated speed: {speed2:.2f} km/s")
print(f"Energy-dependent rate, simulated excess: {excess2:.4f} eV")
print(f"Energy-dependent rate, averaged tau: {tau_average:.4f} ps")
print(f"Energy-dependent rate, tau at mean energy: {tau_at_mean:.4f} ps")
print(f"Excess wrongly predicted by tau at mean energy: {naive2:.4f} eV")
print(f"Drift length v tau: {speed*tau:.1f} nm")
print(f"Excess 30 nm after cold injection: {profile[30]:.3f} eV")
print(f"Excess 100 nm after cold injection: {profile[100]:.3f} eV")
print(f"Ionization coefficient, rough: {ionization:.1f} 1/cm")
print(f"Gap energy used, rough: {gap:.1f} eV")
print(f"Ionization share of power, rough: {ionization_share:.1e}")
print(f"Degeneracy shift of E0: {degenerate_shift*1e3:.2f} meV")
print(f"Speed ratio 400 K to 300 K, rough: {speed_ratio:.2f}")
print(f"Excess at 400 K for fixed tau, rough: {excess*speed_ratio:.2f} eV")
print("all tests passed")
```

It prints:

```
Field: 10.0 MV/m = 0.10 MV/cm
Drift speed: 100.0 km/s
Energy relaxation time: 0.30 ps
Power per electron: 1.000e+12 eV/s
Power per electron: 0.1602 uW
Mean excess energy: 0.3000 eV = 0.01102 hartree
Lattice temperature: 300 K
Equilibrium energy E0: 0.0388 eV
Total mean kinetic energy: 0.3388 eV
Conductivity mass: 0.26 electron masses
Momentum relaxation time, parabolic: 14.78 fs
Drift kinetic energy, parabolic: 7.39 meV
Electron temperature, parabolic: 2621 K
Nonparabolicity: 0.50 1/eV
Electron temperature, nonparabolic: 2197 K
Electron density: 1.0e+18 cm^-3
Heat density: 1.602e+11 W/cm^3
Simulated drift speed: 99.99 km/s
Simulated mean excess energy: 0.3000 eV
Simulated loss rate: 1.0008 eV/ps
Excess after one tau, formula: 0.1839 eV
Excess after one tau, simulated: 0.1831 eV
Sampling error of that value: 0.0013 eV
Energy-dependent rate, simulated speed: 99.91 km/s
Energy-dependent rate, simulated excess: 0.2056 eV
Energy-dependent rate, averaged tau: 0.2057 ps
Energy-dependent rate, tau at mean energy: 0.4159 ps
Excess wrongly predicted by tau at mean energy: 0.4155 eV
Drift length v tau: 30.0 nm
Excess 30 nm after cold injection: 0.143 eV
Excess 100 nm after cold injection: 0.245 eV
Ionization coefficient, rough: 4.3 1/cm
Gap energy used, rough: 1.1 eV
Ionization share of power, rough: 4.7e-05
Degeneracy shift of E0: 0.24 meV
Speed ratio 400 K to 300 K, rough: 0.91
Excess at 400 K for fixed tau, rough: 0.27 eV
all tests passed
```
